\subsection*{What has to be found}

\textbf{Student.} One electron moves from a donor to an acceptor in a polar liquid. The spin--boson Hamiltonian describes the liquid by oscillators, but I have a permittivity $\varepsilon(\omega)$. How can one fix the other?

\textbf{Lecturer.} Through the energy gap between the two electronic states. Let $\sigma_z=-1$ be the donor state and $\sigma_z=+1$ the acceptor state, and write
\begin{equation}
H=V\sigma_x+\frac{E}{2}\sigma_z+\frac{\sigma_z}{2}X+\sum_j\frac12\left(\frac{p_j^2}{m_j}+m_j\omega_j^2x_j^2\right),\qquad X=\sum_j c_jx_j .
\label{eq:H}
\end{equation}
Here $V$ is the electronic coupling, $E$ the bias and $X$ the fluctuating part of the gap. The spectral density is defined for $\omega>0$ by
\begin{equation}
J(\omega)=\frac{\pi}{2}\sum_j\frac{c_j^2}{m_j\omega_j}\,\delta(\omega-\omega_j),
\label{eq:J}
\end{equation}
which makes $J$ an energy.

\textbf{Student.} Does the factor $1/2$ in front of $X$ matter, or is it decoration?

\textbf{Lecturer.} It fixes the reorganisation energy $\lambda$. The two wells of oscillator $j$ have minima at $x_j=\mp\frac12\,c_j/(m_j\omega_j^2)$, so they lie $d_j=c_j/(m_j\omega_j^2)$ apart. The energy needed to displace all oscillators by $d_j$ is
\begin{equation}
\lambda=\sum_j\frac{m_j\omega_j^2d_j^2}{2}=\frac12\sum_j\frac{c_j^2}{m_j\omega_j^2}=\frac{1}{\pi}\int_0^\infty\frac{J(\omega)}{\omega}\,d\omega .
\label{eq:lam}
\end{equation}
With a coupling $\sigma_zX$ and the same definition (\ref{eq:J}), each $d_j$ would double and the prefactor would be $4/\pi$.

\textbf{Student.} Now the liquid. Where do the sizes of donor and acceptor enter?

\textbf{Lecturer.} Through one electrostatic energy. Spread the transferred charge uniformly over a donor shell of radius $a$ or an acceptor shell of radius $b$, with centres $R\ge a+b$ apart. Let the liquid be uniform and fill all space, the interiors of the shells included. The transfer changes the charge density by $\rho$, which is $+e$ on the donor shell and $-e$ on the acceptor shell. Let $U$ be the energy of $\rho$ in vacuum:
\begin{equation}
U=\frac12\int\rho\,\phi_0\,d^3r=\frac{e^2}{4\pi\varepsilon_0}\left(\frac{1}{2a}+\frac{1}{2b}-\frac1R\right),
\label{eq:A}
\end{equation}
where $\phi_0$ is the vacuum potential of $\rho$.

\textbf{Student.} Why is the cross term exactly that of two point charges?

\textbf{Lecturer.} The field of shell $a$ vanishes inside it and is that of a point charge outside, so its own energy is
\begin{equation}
\frac{e^2}{4\pi\varepsilon_0}\int_a^\infty\frac{dr}{2r^2}=\frac{e^2}{4\pi\varepsilon_0}\,\frac{1}{2a},
\end{equation}
and likewise for $b$. Shell $b$ lies outside shell $a$, so it feels a point charge at distance $R$ from its centre. The mean of the inverse distance over shell $b$ is
\begin{equation}
\frac12\int_0^\pi\frac{\sin\theta\,d\theta}{\sqrt{R^2+b^2+2Rb\cos\theta}}=\frac1R ,
\end{equation}
and the opposite signs of the charges make the term negative.

With fields varying as $e^{-i\omega t}$ and $\varepsilon=\varepsilon'+i\varepsilon''$, the claim is
\begin{equation}
J(\omega)=2U\,\mathrm{Im}\left[-\frac{1}{\varepsilon(\omega)}\right]=\frac{2U\,\varepsilon''(\omega)}{|\varepsilon(\omega)|^2}.
\label{eq:main}
\end{equation}

\subsection*{First derivation: the response of the gap}

\textbf{Student.} Start with the route that needs no picture of the liquid's motions.

\textbf{Lecturer.} Replace $\sigma_z/2$ by a prescribed small function $s(t)$. We compute the response of $X$ twice, once for the oscillators and once for the liquid. For the oscillators, Heisenberg's equations give
\begin{equation}
m_j\ddot x_j=-m_j\omega_j^2x_j-c_js(t).
\end{equation}
They are linear, so the mean values obey them at any temperature. Hence $\langle X\rangle_\omega=-\chi(\omega)s_\omega$ with
\begin{equation}
\chi(\omega)=\sum_j\frac{c_j^2}{m_j\left[\omega_j^2-(\omega+i0)^2\right]} .
\label{eq:chi}
\end{equation}
For $\omega>0$ the imaginary part of $1/[\omega_j^2-(\omega+i0)^2]$ is $\pi\delta(\omega_j^2-\omega^2)=(\pi/2\omega_j)\,\delta(\omega-\omega_j)$. Comparison with (\ref{eq:J}) gives
\begin{equation}
\mathrm{Im}\,\chi(\omega)=J(\omega).
\label{eq:imchi}
\end{equation}

\textbf{Student.} In the liquid each state has its own full charge distribution. You are using the difference alone.

\textbf{Lecturer.} Write the density of either state as the mean of the two plus $\sigma_z\rho/2$. The mean exerts a constant force on the liquid. In a linear medium this force shifts the equilibrium positions, and the resulting term proportional to $\sigma_z$ belongs to $E$. What remains is $(\sigma_z/2)X$ with $X=\int\rho\,\phi_{\rm m}\,d^3r$, where $\phi_{\rm m}$ is the potential produced by the medium.

With $\sigma_z/2\to s(t)$, the liquid contains the external charge density $s\rho$. In Fourier space the total potential is $s\rho_{\mathbf k}/(\varepsilon_0k^2\varepsilon)$. Subtracting the vacuum part leaves
\begin{equation}
\phi_{\rm m}(\mathbf k,\omega)=\frac{s_\omega\rho_{\mathbf k}}{\varepsilon_0k^2}\left[\frac{1}{\varepsilon(\omega)}-1\right].
\end{equation}
In the same representation (\ref{eq:A}) reads
\begin{equation}
U=\frac12\int\frac{d^3k}{(2\pi)^3}\,\frac{|\rho_{\mathbf k}|^2}{\varepsilon_0k^2},
\end{equation}
so that $\langle X\rangle_\omega=2U(1/\varepsilon-1)s_\omega$. The response of the whole medium is therefore
\begin{equation}
\chi_{\rm tot}(\omega)=2U\left[1-\frac{1}{\varepsilon(\omega)}\right].
\end{equation}

\textbf{Student.} That includes the liquid's electrons. They should not become slow oscillators.

\textbf{Lecturer.} Let them respond instantly, with a real constant $\varepsilon_\infty$, the limit of $\varepsilon(\omega)$ above all nuclear bands. Their share is $\chi_\infty=2U(1-1/\varepsilon_\infty)$. It adds $-\chi_\infty(\sigma_z/2)^2/2=-\chi_\infty/8$ to the energy, the same for both states. The nuclear part is
\begin{equation}
\chi(\omega)=\chi_{\rm tot}(\omega)-\chi_\infty=2U\left[\frac{1}{\varepsilon_\infty}-\frac{1}{\varepsilon(\omega)}\right].
\label{eq:chinuc}
\end{equation}
Since $\varepsilon_\infty$ is real, (\ref{eq:imchi}) turns this into (\ref{eq:main}).

\textbf{Student.} Then show me that the integral (\ref{eq:lam}) gives the Marcus reorganisation energy.

\textbf{Lecturer.} The function (\ref{eq:chinuc}) is a causal response, analytic in the upper half plane, and it vanishes at high frequency. The Kramers--Kronig relation at zero frequency gives
\begin{equation}
\chi(0)=\frac2\pi\int_0^\infty\frac{\mathrm{Im}\,\chi(\omega)}{\omega}\,d\omega=2\lambda .
\end{equation}
With $\varepsilon(0)=\varepsilon_s$ it follows that
\begin{equation}
\lambda=U\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right).
\label{eq:marcus}
\end{equation}

\textbf{Student.} And for a Debye liquid?

\textbf{Lecturer.} There $\varepsilon=\varepsilon_\infty+S/(1-i\omega\tau_D)$ with $S=\varepsilon_s-\varepsilon_\infty$. Separating real and imaginary parts,
\begin{equation}
\varepsilon''=\frac{S\omega\tau_D}{1+\omega^2\tau_D^2},\qquad
|\varepsilon|^2=\frac{\varepsilon_s^2+\varepsilon_\infty^2\omega^2\tau_D^2}{1+\omega^2\tau_D^2}.
\end{equation}
The common denominator cancels in $\varepsilon''/|\varepsilon|^2$. With $\tau_L=\tau_D\varepsilon_\infty/\varepsilon_s$ the quotient becomes
\begin{equation}
\frac{S\omega\tau_D}{\varepsilon_s^2+\varepsilon_\infty^2\omega^2\tau_D^2}
=\frac{S}{\varepsilon_\infty\varepsilon_s}\,\frac{\omega\tau_L}{1+\omega^2\tau_L^2}.
\end{equation}
Because $S/(\varepsilon_\infty\varepsilon_s)=1/\varepsilon_\infty-1/\varepsilon_s$, we obtain
\begin{equation}
J(\omega)=2\lambda\,\frac{\omega\tau_L}{1+\omega^2\tau_L^2}.
\label{eq:debye}
\end{equation}

\subsection*{Second derivation: the modes of the polarisation}

\textbf{Student.} You matched two responses, but you never showed me an oscillator in the liquid. Can you build the bath and read off the $c_j$?

\textbf{Lecturer.} Yes. Begin with undamped nuclear bands $n$ of transverse frequency $\omega_n$ and static strength $S_n$:
\begin{equation}
\varepsilon(\omega)=\varepsilon_\infty+\sum_n\frac{S_n\omega_n^2}{\omega_n^2-\omega^2}.
\label{eq:osc}
\end{equation}
Let $\mathbf p_n$ be the polarisation of band $n$ and $\mathbf D=\varepsilon_0\varepsilon_\infty\mathbf E+\sum_n\mathbf p_n$. The energy density at prescribed $\mathbf D$ is
\begin{equation}
u=\sum_n\frac{\dot{\mathbf p}_n^2+\omega_n^2\mathbf p_n^2}{2\varepsilon_0S_n\omega_n^2}+\frac{\left(\mathbf D-\sum_n\mathbf p_n\right)^2}{2\varepsilon_0\varepsilon_\infty}.
\label{eq:u}
\end{equation}

\textbf{Student.} How do I know this energy belongs to that permittivity?

\textbf{Lecturer.} Its equation of motion is $\ddot{\mathbf p}_n+\omega_n^2\mathbf p_n=\varepsilon_0S_n\omega_n^2\mathbf E$. Solving it at frequency $\omega$ and inserting $\mathbf p_n$ into $\mathbf D$ returns (\ref{eq:osc}).

The charges fix $\mathbf D$. Apart from the constant mean, which again goes into $E$, it is $(\sigma_z/2)\Delta\mathbf D$, where $\Delta\mathbf D$ is $\varepsilon_0$ times the vacuum field of $\rho$. Since $U$ is the vacuum field energy, $\int d^3r\,|\Delta\mathbf D|^2=2\varepsilon_0U$.

\textbf{Student.} A polarisation field has infinitely many shapes. Which of them matter?

\textbf{Lecturer.} Those proportional to $\Delta\mathbf D$. The cross term in (\ref{eq:u}) is the overlap of $\mathbf D$ with $\mathbf p_n$, so shapes orthogonal to $\Delta\mathbf D$ feel no force from the electron. The uniform medium does not mix them with $\Delta\mathbf D$ either. Put
\begin{equation}
\mathbf p_n=\sqrt{\varepsilon_0}\,v_nQ_n(t)\,\frac{\Delta\mathbf D}{\sqrt{2\varepsilon_0U}},\qquad v_n=\omega_n\sqrt{S_n}.
\end{equation}
Integrating (\ref{eq:u}) over space leaves, besides a term equal for both states,
\begin{equation}
\frac12\dot Q^TQ^{\vphantom{T}}_{\!,t}+\frac12Q^TKQ-\frac{\sigma_z}{2}\,\frac{\sqrt{2U}}{\varepsilon_\infty}\,v^TQ,\qquad K=\mathrm{diag}(\omega_n^2)+\frac{vv^T}{\varepsilon_\infty},
\label{eq:K}
\end{equation}
where $Q_{,t}=\dot Q$. The second term of $K$ is the depolarising field, which couples the bands.

The eigenvalues $\Omega_j^2$ of $K$ give the bath frequencies. With unit masses and normalised eigenvectors $u_j$, the couplings in (\ref{eq:H}) are $c_j=-\sqrt{2U}\,v^Tu_j/\varepsilon_\infty$.

\textbf{Student.} Those couplings contain $K$'s eigenvectors. Where is $1/\varepsilon$?

\textbf{Lecturer.} In the resolvent of $K$. Let $z$ be a complex frequency with $\mathrm{Im}\,z>0$. The diagonal part alone gives $v^T[\mathrm{diag}(\omega_n^2)-z^2]^{-1}v=\varepsilon(z)-\varepsilon_\infty$. The Sherman--Morrison formula then includes the term $vv^T/\varepsilon_\infty$:
\begin{equation}
v^T(K-z^2)^{-1}v=\frac{\varepsilon-\varepsilon_\infty}{1+(\varepsilon-\varepsilon_\infty)/\varepsilon_\infty}
=\frac{\varepsilon_\infty(\varepsilon-\varepsilon_\infty)}{\varepsilon}.
\end{equation}
Multiplying by $2U/\varepsilon_\infty^2$ and expanding in eigenvectors,
\begin{equation}
\sum_j\frac{c_j^2}{\Omega_j^2-z^2}=2U\left[\frac1{\varepsilon_\infty}-\frac1{\varepsilon(z)}\right].
\label{eq:res}
\end{equation}
The bath frequencies are thus zeros of $\varepsilon$, not its poles. Letting $z\to\omega+i0$ and taking the imaginary part gives $J$ on the left by (\ref{eq:J}) and $2U\,\mathrm{Im}[-1/\varepsilon]$ on the right.

\textbf{Student.} For undamped bands that is a row of spikes. A liquid has broad loss.

\textbf{Lecturer.} Then use many bands. Place them at spacing $\delta\omega$ with strengths $S_n=(2/\pi)\varepsilon''(\omega_n)\,\delta\omega/\omega_n$, which are nonnegative for an absorbing liquid. As $\delta\omega\to0$ at fixed $z$, the sum in (\ref{eq:osc}) becomes
\begin{equation}
\varepsilon(z)=\varepsilon_\infty+\frac2\pi\int_0^\infty\frac{\omega'\varepsilon''(\omega')}{\omega'^2-z^2}\,d\omega' .
\label{eq:rep}
\end{equation}
This is the permittivity of the broad bands. Equation (\ref{eq:res}) holds at every spacing, so it survives the limit. Taking $z\to\omega+i0$ afterwards gives the smooth $J$ of (\ref{eq:main}).

\textbf{Student.} Do you need Kramers--Kronig for $1/\varepsilon$ again to get $\lambda$?

\textbf{Lecturer.} No. As $z\to0$, the left side of (\ref{eq:res}) is $\sum_jc_j^2/\Omega_j^2=2\lambda$ by (\ref{eq:lam}), and the right side is $2U(1/\varepsilon_\infty-1/\varepsilon_s)$. That is (\ref{eq:marcus}).

\textbf{Student.} Then get the Debye form without repeating the complex algebra.

\textbf{Lecturer.} Use relaxation in time. Hold a constant force $fX$ on the bath and remove it at $t=0$. Each oscillator starts at rest from $-c_jf/\Omega_j^2$, so $\langle X(t)\rangle=-fC(t)$ with
\begin{equation}
C(t)=\sum_j\frac{c_j^2}{\Omega_j^2}\cos\Omega_jt=\frac2\pi\int_0^\infty\frac{J(\omega)}{\omega}\cos\omega t\,d\omega .
\end{equation}
Its start is $C(0)=2\lambda$, and inverting the cosine transform gives
\begin{equation}
J(\omega)=\omega\int_0^\infty C(t)\cos\omega t\,dt .
\label{eq:inv}
\end{equation}
A Debye band obeys $\tau_D\dot P=-P+\varepsilon_0SE$. After the force is removed $D=0$, so $E=-P/(\varepsilon_0\varepsilon_\infty)$ and
\begin{equation}
\tau_D\dot P=-\left(1+\frac{S}{\varepsilon_\infty}\right)P=-\frac{\varepsilon_s}{\varepsilon_\infty}P .
\end{equation}
The polarisation decays with $\tau_L=\tau_D\varepsilon_\infty/\varepsilon_s$. As $X$ is proportional to $P$, $C(t)=2\lambda e^{-t/\tau_L}$, and (\ref{eq:inv}) yields (\ref{eq:debye}).

\subsection*{A model of water with three bands}

\textbf{Student.} Water is to have a Debye band, a librational band and an O--H stretching band. Which $\varepsilon_\infty$ goes into $\tau_L$?

\textbf{Lecturer.} Take the model
\begin{equation}
\varepsilon=\varepsilon_\infty+\frac{S_D}{1-i\omega\tau_D}+\sum_{n=L,H}\frac{S_n\omega_n^2}{\omega_n^2-\omega^2-i\gamma_n\omega},
\end{equation}
with $L$ for libration and $H$ for the O--H stretch. All its parameters are assumed: $\varepsilon_\infty=2$, $S_D=75$, $S_L=2.8$, $S_H=0.2$ and $\tau_D=8$ ps. The quanta $\hbar\omega_L$ and $\hbar\omega_H$ are 80 and 420 meV, and the widths $\hbar\gamma_L$ and $\hbar\gamma_H$ are 50 and 40 meV. Also assumed are $a=0.3$ nm, $b=0.4$ nm and $R=0.8$ nm. The results belong to this model.

At frequencies where the two fast bands respond with their static strengths, $\varepsilon$ has the Debye form with $\varepsilon_1=\varepsilon_\infty+S_L+S_H=5.00$ in place of $\varepsilon_\infty$. The slow part of $J$ therefore has $\tau_1=\tau_D\varepsilon_1/\varepsilon_s=0.500$ ps. Inserting $\varepsilon_\infty$ would give 0.200 ps. At $\omega=1/\tau_1$ the Debye form with $\varepsilon_1$ gives $J=0.450$ eV, and the full loss function gives 0.450 eV.

\textbf{Student.} And $\lambda$ uses $\varepsilon_1$ too?

\textbf{Lecturer.} The total uses $\varepsilon_\infty$, because all three bands are in the bath. Here $U=2.40$ eV and (\ref{eq:marcus}) gives $\lambda=1.17$ eV. Integrating $J/(\pi\omega)$ over three windows of $\hbar\omega$ divides it up:

\begin{center}
\begin{tabular}{lc}
Window & Part of $\lambda$ (eV)\\
\hline
below 20 meV & 0.452\\
20 to 250 meV & 0.587\\
above 250 meV & 0.131
\end{tabular}
\end{center}

\textbf{Student.} The O--H band has 0.26\% of the nuclear dielectric strength, yet the top window holds 11\% of $\lambda$. Isn't that suspicious?

\textbf{Lecturer.} It follows from the inverse permittivity. Adding a strength $S$ to a background $\varepsilon_b$ lowers $1/\varepsilon$ by $S/[\varepsilon_b(\varepsilon_b+S)]$. The same strength counts for more on a small background, and the fast O--H band is added to $\varepsilon_\infty$ before the slower bands contribute.

\textbf{Student.} Could I at least take the librational peak from $\varepsilon''$?

\textbf{Lecturer.} No. In this model $\varepsilon''$ peaks at 76.0 meV and $J$ at 118 meV. The depolarising term in (\ref{eq:K}) raises the frequency.

\subsection*{What each route assumes}

\textbf{Student.} Which premises do the two routes share?

\textbf{Lecturer.} There are two electronic states with fixed charge distributions. The liquid is uniform and isotropic, fills all space and responds linearly, with an $\varepsilon(\omega)$ independent of wavevector. Fields are electrostatic, without retardation. The liquid's electrons follow instantly with a real $\varepsilon_\infty$. The value (\ref{eq:A}) of $U$ also needs uniformly charged shells that do not overlap.

\textbf{Student.} And the first route by itself?

\textbf{Lecturer.} It needs no mechanical model of the bands. It identifies the liquid with an oscillator bath by equating their linear responses. For that bath to reproduce all the statistics of $X$, the fluctuations of $X$ must be Gaussian, which is a further premise. The step to $\lambda$ assumes that $1/\varepsilon-1/\varepsilon_\infty$ is causal, finite at zero frequency and vanishing at high frequency.

\textbf{Student.} The second route gets Gaussian fluctuations for free, then?

\textbf{Lecturer.} It pays for them at the start, by taking an energy quadratic in the polarisation. In thermal equilibrium such a bath has Gaussian fluctuations of $X$. The route also assumes the representation (\ref{eq:rep}) with $\varepsilon''\ge0$, which is a dispersion relation for $\varepsilon$. In return, the dispersion relation for $1/\varepsilon$ comes out of the matrix algebra instead of going in.